# Photon momentum in the photoionisation of a hydrogenic 1s state

**Q.** The dipole approximation sends as many photoelectrons forwards as backwards along the beam. Their mean momentum along the beam is then zero, although the absorbed photon had momentum. Does the ion simply take all of it?

**A.** The dipole approximation cannot decide this. It replaces the light's phase factor $e^{i\mathbf k\cdot\mathbf r}$ by 1, and with it discards the photon momentum $\mathbf k$. The variation of that phase across the atom, called retardation, has to be kept to first order.

I use atomic units, $\hbar=m=e=1$, so the speed of light $c$ is a large number. A nucleus of charge $Z$ and very large mass binds one electron in the state $\psi_{1s}\propto e^{-Zr}$, with binding energy $I=Z^2/2$. A photon has energy $\omega$, momentum $k=\omega/c$ and linear polarisation $\boldsymbol\epsilon$, with $\boldsymbol\epsilon\cdot\mathbf k=0$. The electron leaves with momentum $\mathbf p$, speed $v=p$ and energy
$$E=\tfrac12p^2=\omega-I .$$
The one-photon coupling is proportional to $\mathbf A\cdot\nabla$, so the amplitude is
$$M\propto\int\psi_{\mathbf p}^{*}\,e^{i\mathbf k\cdot\mathbf r}\,\boldsymbol\epsilon\cdot\nabla e^{-Zr}\,d^3r .$$
Since $p$ is fixed by energy conservation, the density of final states is the same in all directions, and the angular distribution is that of $|M|^2$.

**Q.** You keep a correction of order $1/c$ but use a nonrelativistic electron. Is that consistent?

**A.** It is, at first order. Relativistic corrections to the electron's motion and to its current enter as $v^2/c^2$ or $Z^2/c^2$. The spin also couples to the light's magnetic field, with an amplitude proportional to $\boldsymbol\sigma\cdot(\mathbf k\times\boldsymbol\epsilon)$. For an unpolarised atom and undetected final spin, its interference with $M$ is proportional to the trace of a Pauli matrix, which vanishes. Its square carries at least two powers of $k$, so it does not contribute at first order. The calculation therefore needs $v/c\ll1$ and $Z/c\ll1$, and must stop at first order.

**Q.** What is the final state? A slow electron is strongly distorted by the ion, so I would not accept a plane wave.

**A.** Take the Coulomb wave. Put $\psi=e^{i\mathbf p\cdot\mathbf r}f(u)$ with $u=r+\hat{\mathbf p}\cdot\mathbf r$. Then
$$|\nabla u|^2=\frac{2u}{r},\qquad \nabla^2u=\frac2r,\qquad \mathbf p\cdot\nabla u=\frac{pu}{r}.$$
The Schrödinger equation $(\nabla^2+p^2+2Z/r)\psi=0$ becomes, after multiplication by $r/2$,
$$u f''+(1+ipu)f'+Zf=0 .$$
With $\zeta=-ipu$ and $\eta=Z/p$, division by $-ip$ gives
$$\zeta\frac{d^2f}{d\zeta^2}+(1-\zeta)\frac{df}{d\zeta}+i\eta f=0 .$$
This is Kummer's equation, and its regular solution is $f={}_1F_1(-i\eta;1;\zeta)$. Hence
$$\psi_{\mathbf p}=N e^{i\mathbf p\cdot\mathbf r}\,{}_1F_1\big(-i\eta;1;-i(pr+\mathbf p\cdot\mathbf r)\big).$$
At large $u$ the function has two parts. One varies as $u^{i\eta}$ and gives a plane wave with a slow Coulomb phase. The other varies as $e^{-ipu}/u$, up to a phase, and gives an incoming spherical wave $e^{-ipr}/u$. This is the state needed for an electron detected with momentum $\mathbf p$: in a wave packet the incoming part is absent at late times. The constant $N$ does not depend on the direction of $\mathbf p$, so I leave it out.

**Q.** Now you have a confluent hypergeometric function inside a three-dimensional integral. Must you expand in $k$ at once?

**A.** No, the integral closes. Set $a=i\eta$ and define
$$J(\mathbf q)=\int e^{i(\mathbf q-\mathbf p)\cdot\mathbf r}\,{}_1F_1\big(a;1;i(pr+\mathbf p\cdot\mathbf r)\big)\frac{e^{-\lambda r}}{r}\,d^3r .$$
First replace the hypergeometric function by the exponential $e^{it(pr+\mathbf p\cdot\mathbf r)}$, with $t$ real. For a real vector $\mathbf Q$ and $\operatorname{Re}\kappa>0$,
$$\int e^{i\mathbf Q\cdot\mathbf r}\frac{e^{-\kappa r}}r\,d^3r=\frac{4\pi}{Q}\int_0^\infty\sin(Qr)e^{-\kappa r}dr=\frac{4\pi}{\kappa^2+Q^2}.$$
Here $\kappa=\lambda-itp$ and $\mathbf Q=\mathbf q-\mathbf p+t\mathbf p$. In $\kappa^2+Q^2$ the terms $-t^2p^2$ and $+t^2p^2$ cancel, leaving $A+tB$ with
$$A=(\mathbf q-\mathbf p)^2+\lambda^2,\qquad B=2\mathbf p\cdot(\mathbf q-\mathbf p)-2i\lambda p .$$
Equating the coefficients of $t^n$ gives
$$\int e^{i(\mathbf q-\mathbf p)\cdot\mathbf r}\frac{[i(pr+\mathbf p\cdot\mathbf r)]^n}{n!}\frac{e^{-\lambda r}}r\,d^3r=\frac{4\pi(-B)^n}{A^{n+1}} .$$
The series of ${}_1F_1(a;1;z)$ is $\sum_n\frac{(a)_n}{n!}\frac{z^n}{n!}$, where $(a)_n=a(a+1)\cdots(a+n-1)$. Therefore
$$J=\frac{4\pi}{A}\sum_n\frac{(a)_n}{n!}\left(-\frac BA\right)^n=\frac{4\pi}{A}\left(1+\frac BA\right)^{-a}=4\pi A^{a-1}(A+B)^{-a}.$$

**Q.** Does that series converge at the value $\lambda=Z$ that you need?

**A.** It need not. For large $\lambda$ the sum and integral may be exchanged, because $e^{-\lambda r}$ outweighs the growth of the series, and $|B|<A$. Both sides are analytic in $\lambda$ around the positive real axis, so the result continues down to $\lambda=Z$. To fix the branch, add $A$ and $B$:
$$A+B=q^2-p^2+\lambda^2-2i\lambda p=q^2-(p+i\lambda)^2 .$$
Its imaginary part is negative for $\lambda>0$, so it does not cross the cut on the negative real axis, while $A$ is positive. Both powers keep their principal values.

**Q.** The matrix element has a gradient in it, not a factor $1/r$.

**A.** The gradient supplies that factor: $\boldsymbol\epsilon\cdot\nabla e^{-Zr}=-Z(\boldsymbol\epsilon\cdot\mathbf r)e^{-Zr}/r$. Differentiating $J$ with respect to $\mathbf q$ along $\boldsymbol\epsilon$ brings down $i\boldsymbol\epsilon\cdot\mathbf r$. Without normalisation constants, the amplitude is thus
$$D=iZ\,\boldsymbol\epsilon\cdot\nabla_{\mathbf q}J\Big|_{\mathbf q=\mathbf k,\ \lambda=Z}.$$
The two derivatives required are
$$\boldsymbol\epsilon\cdot\nabla_{\mathbf q}A=2\boldsymbol\epsilon\cdot(\mathbf q-\mathbf p)\to-2\boldsymbol\epsilon\cdot\mathbf p,\qquad
\boldsymbol\epsilon\cdot\nabla_{\mathbf q}(A+B)=2\boldsymbol\epsilon\cdot\mathbf q\to0 .$$
The second vanishes because light is transverse. It follows that
$$D=8\pi iZ(1-a)(\boldsymbol\epsilon\cdot\mathbf p)\,A^{a-2}(A+B)^{-a}.$$

**Q.** And the angular distribution?

**A.** At $\mathbf q=\mathbf k$ the sum $A+B=k^2-(p+iZ)^2$ contains no angle. Since $a$ is imaginary and $A$ positive, $|A^{a-2}|^2=A^{-4}$. Let $\theta$ be the angle between $\mathbf p$ and $\mathbf k$, and $\varphi$ the azimuth measured from $\boldsymbol\epsilon$. Then
$$|D|^2\propto\frac{\sin^2\theta\cos^2\varphi}{A^4},\qquad A=p^2+Z^2+k^2-2pk\cos\theta .$$
Energy conservation gives $p^2+Z^2=2\omega$. With $k=\omega/c$ and $p=v$,
$$A=2\omega\left[1-\frac vc\cos\theta+\frac{\omega}{2c^2}\right].$$
The last term equals $(v^2+Z^2)/4c^2$ and is of second order. The inverse fourth power turns the first-order term $-(v/c)\cos\theta$ into $+4(v/c)\cos\theta$:
$$\frac{d\sigma}{d\Omega}\propto\sin^2\theta\cos^2\varphi\left[1+4\frac vc\cos\theta\right].$$

**Q.** Why a fourth power? A factor of 4 seems large for a first-order effect.

**A.** A plane-wave final state shows its origin. Setting $a=0$ gives $D\propto(\boldsymbol\epsilon\cdot\mathbf p)/A^2$. The factor $1/A^2$ is the 1s momentum wavefunction at $\mathbf p-\mathbf k$, the momentum the electron must already have in the atom if the photon adds $\mathbf k$. This momentum is smaller for forward emission, and the density of the 1s state in momentum space is larger at smaller momenta. The amplitude contains $A^{-2}$ and the probability its square. The Coulomb wave changes the size of the cross section but leaves this angular shape unchanged.

**Q.** I still distrust the result near threshold. The asymmetry comes from interference between $p$ and $d$ waves, whose Coulomb phases differ. Should the phase difference not weaken it?

**A.** It does weaken it, and the factor $v/c$ already contains that weakening. To first order, $e^{i\mathbf k\cdot\mathbf r}=1+i\mathbf k\cdot\mathbf r$. The first term leads to a $p$ wave. The second contains $(\boldsymbol\epsilon\cdot\hat{\mathbf r})(\hat{\mathbf k}\cdot\hat{\mathbf r})$, which is purely $l=2$ because $\boldsymbol\epsilon\perp\mathbf k$.

The conjugate final state has partial waves $(2l+1)(-i)^le^{i\sigma_l}\frac{F_l(pr)}{pr}P_l(\hat{\mathbf p}\cdot\hat{\mathbf r})$, where $F_l$ is the regular Coulomb function and $\sigma_l=\arg\Gamma(l+1-i\eta)$. Integration over the directions of $\mathbf r$ replaces $\hat{\mathbf r}$ by $\hat{\mathbf p}$ in each angular factor and multiplies it by $4\pi/(2l+1)$. Apart from a common factor, the amplitude is
$$(\boldsymbol\epsilon\cdot\hat{\mathbf p})\left[R_1+k\cos\theta\,e^{i(\sigma_2-\sigma_1)}R_2\right],\qquad R_l=\int_0^\infty r^{l+1}e^{-Zr}\frac{F_l(pr)}{pr}\,dr .$$
In the closed form, the same order comes from
$$A^{a-2}\propto1+(2-i\eta)\frac vc\cos\theta .$$
Comparison gives
$$k\,e^{i(\sigma_2-\sigma_1)}\frac{R_2}{R_1}=(2-i\eta)\frac vc .$$
The phases agree, since $\Gamma(3-i\eta)=(2-i\eta)\Gamma(2-i\eta)$. Hence $\cos(\sigma_2-\sigma_1)=2/\sqrt{4+\eta^2}$, while $kR_2/R_1=(v/c)\sqrt{4+\eta^2}$. Twice the product is $4v/c$ at any energy above threshold, within the stated conditions. Near threshold the amplitude ratio, $\sqrt{4v^2+Z^2}/c$, tends to the constant $Z/c$, while the cosine falls as $2v/Z$. The asymmetry therefore vanishes at threshold because the two waves become a quarter of a cycle out of phase, not because the $d$ wave disappears.

**Q.** How much forward momentum does this asymmetry carry?

**A.** Write $x=\cos\theta$. The azimuthal factor cancels in the mean, so unpolarised light gives the same answer. The required integrals are
$$\int_{-1}^{1}(1-x^2)dx=\frac43,\qquad \int_{-1}^{1}x^2(1-x^2)dx=\frac23-\frac25=\frac4{15}.$$
The symmetric part of the distribution contributes nothing to $\langle x\rangle$, and the asymmetric part nothing to the normalisation. Therefore
$$\langle\cos\theta\rangle=\frac{4v}{c}\,\frac{4/15}{4/3}=\frac{4v}{5c},\qquad
\langle p_\parallel\rangle=p\langle\cos\theta\rangle=\frac{4v^2}{5c}=\frac85\frac Ec ,$$
where the last step uses $v^2=2E$.

**Q.** For a fast electron $E$ is almost $\omega$. The electron then carries more forward momentum than the photon brought. What has become of momentum conservation?

**A.** The ion balances it. Let $\mathbf R$ be the centre of mass and $\mathbf r$ the relative coordinate. For a heavy nucleus the electron is at $\mathbf R+\mathbf r$, apart from a correction of order the mass ratio. The light's phase factor is then $e^{i\mathbf k\cdot\mathbf R}e^{i\mathbf k\cdot\mathbf r}$. Its first part gives the whole atom, initially at rest, the momentum $\mathbf k$. The momenta of electron and ion must add up to $\mathbf k$ in each event, so
$$\langle P_{\text{ion},\parallel}\rangle=\frac{\omega}{c}-\frac85\frac Ec=\frac{I+E}{c}-\frac85\frac Ec=\frac{I-\frac35E}{c}.$$

**Q.** So the ion recoils backwards?

**A.** On average it does so if
$$E>\tfrac53I,\qquad\text{or equivalently}\qquad \omega>\tfrac83I .$$
Far above threshold, but with $v/c$ still small, the mean ion momentum approaches $-\tfrac35\omega/c$. Just above threshold it approaches $+\omega/c$: the electron's mean forward momentum $8E/5c$ vanishes with $E$, and on average the ion takes nearly all of the photon's momentum. The statement that the ion recoils backwards is therefore a high-energy statement.

Close to threshold, the finite nuclear mass adds about $\omega/c$ times the electron-to-nucleus mass ratio to the electron's mean momentum. This is the electron's share of the motion of the whole atom. This matters beside $8E/5c$ when $E/\omega$ is itself as small as that ratio, which happens extremely close to threshold.

**Q.** Give me numbers for hydrogen, on both sides of the turnover.

**A.** With an infinitely heavy nucleus, $I=13.606$ eV, and the turnover lies at $\omega=8I/3=36.28$ eV.

Take first a 20 eV photon. The electron energy is $E=20-13.606=6.394$ eV. In units of eV/$c$,
$$\langle p_\parallel\rangle=1.6\times6.394=10.23,\qquad \langle P_{\text{ion},\parallel}\rangle=20-10.23=9.77 .$$
Electron and ion share the photon momentum almost equally, and both move forwards on average.

Now take a 500 eV photon, with a wavelength of 24.8 Å. Here $E=500-13.606=486.394$ eV and $v/c=0.0436$, so the asymmetry coefficient is $4v/c=0.175$. Again in eV/$c$,
$$\langle p_\parallel\rangle=1.6\times486.394\approx778,\qquad \langle P_{\text{ion},\parallel}\rangle\approx500-778=-278 .$$
The ion now moves backwards on average.

**Q.** Would one see this in a single event?

**A.** Hardly. The electron's full momentum is about 22 300 eV/$c$, and most of it points sideways because of the $\sin^2\theta$ factor. At leading order $\langle\cos^2\theta\rangle=1/5$, so the component along the beam has a root-mean-square value of $22\,300/\sqrt5\approx9970$ eV/$c$. The mean ion recoil of 278 eV/$c$ is a small bias within this spread, visible after averaging many events.

The angular distribution shows the same modest bias. The fraction emitted into the forward hemisphere is
$$\frac12+\frac{4v}{c}\,\frac{\int_0^1x(1-x^2)dx}{4/3}=\frac12+\frac{3v}{4c}=0.533 ,$$
since the integral is $1/4$. The direction of greatest intensity follows from
$$\frac{d}{dx}\left[(1-x^2)\left(1+\frac{4v}{c}x\right)\right]=-2x+\frac{4v}{c}(1-3x^2)=0 .$$
To first order $x=2v/c$, which gives $\theta=85.0^\circ$ instead of $90^\circ$.

**Q.** You dropped second-order terms. How large are they at 500 eV?

**A.** Within the nonrelativistic model they can be computed. I kept the full factor $e^{i\mathbf k\cdot\mathbf r}$, evaluated the amplitude integral by Gauss–Legendre quadrature in parabolic coordinates, and averaged its square over angle by the same kind of quadrature. This gives $c\langle p_\parallel\rangle/E=1.59965$, which is 0.02% below $8/5$.

The size of this difference can be derived. Write $\beta=v/c$ and $\delta=(v^2+Z^2)/4c^2$. The distribution is $(1-x^2)(1+\delta-\beta x)^{-4}$, and dividing out $1+\delta$ replaces $\beta$ by $\beta/(1+\delta)$. Expanding,
$$(1-\beta x)^{-4}=1+4\beta x+10\beta^2x^2+20\beta^3x^3+\dots$$
With the weight $1-x^2$, $\langle x^2\rangle=1/5$ and $\langle x^4\rangle=3/35$, so
$$\langle x\rangle=\frac{\frac45\beta+\frac{12}{7}\beta^3}{1+2\beta^2}\approx\frac45\beta\left(1+\frac{\beta^2}{7}\right).$$
Restoring $\delta$ multiplies this by $1-\delta$. The relative change is
$$\frac{\beta^2}{7}-\frac{\beta^2}{4}-\frac{Z^2}{4c^2}=-\frac{3v^2}{28c^2}-\frac{Z^2}{4c^2}.$$
At 500 eV this is $-0.02\%$, as found by quadrature. It is small mainly because $\beta^2$ is only 0.0019, and the partial cancellation of the two terms in $\beta^2$ reduces it further.

**Q.** Then you could quote the factor to five digits.

**A.** Not for a real atom. Relativistic corrections enter at the same order and are missing from this model. Their natural scale is $v^2/c^2=0.0019$, or about 0.2%, and nothing here shows that they cancel in the same way. For the electron's 778 eV/$c$ this is between 1 and 2 eV/$c$, so this derivation alone does not guarantee the last digits of 778 and $-278$ eV/$c$.

**Q.** May I use $8/5$ for other shells or other atoms?

**A.** Not on the strength of this derivation. It used the 1s function $e^{-Zr}$ and a pure Coulomb field for both the bound and the free electron. Another initial state has a different momentum wavefunction, and screening by other electrons changes the radial integrals and phases whose combination produced the factor 4. For those cases the ratio $R_2/R_1$ and the phase difference must be calculated anew, along with any further partial waves the initial state allows.
